# Bound state at a bulge in a square hard-wall wire: test program

```python
# Result under test: a hard-wall wire (W x W) whose x-width grows by delta over
# a length L binds an electron. In the adiabatic approximation the binding is
#   B = A (2 eta/L)^2, eta = xi0 sin(xi), cos(xi) = xi/xi0,
#   xi0 = (L/2) sqrt(V0/A), V0 = A pi^2 (1/W^2 - 1/(W+delta)^2),
# and the weak-binding estimate is Bw = (V0 L)^2/(4A), always above B.
# A = hbar^2/(2m) in meV nm^2; lengths in nm; energies in meV.
# The full two-dimensional (x,z) problem is solved to size the adiabatic error.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

A_FREE = const.hbar**2 / (2 * const.m_e * const.e) * 1e21
mass, W, delta, L = 0.2, 5.0, 0.25, 5.0
A = A_FREE / mass


def well_depth(widening, a_conf=A):
    return a_conf * np.pi**2 * (1 / W**2 - 1 / (W + widening)**2)


def well_root(xi0):
    """Return xi and eta of the lowest even state of a square well."""
    xi = brentq(lambda t: np.cos(t) - t / xi0, 0, min(xi0, np.pi / 2),
                xtol=1e-15)
    return xi, xi0 * np.sin(xi)


def binding(depth, length):
    eta = well_root(length / 2 * np.sqrt(depth / A))[1]
    return A * (2 * eta / length)**2


def weak_binding(depth, length):
    return (depth * length)**2 / (4 * A)


# ---- adiabatic state ----
E1 = A * np.pi**2 / W**2
edge = 2 * E1
V0 = well_depth(delta)
xi0 = L / 2 * np.sqrt(V0 / A)
s = xi0**2
xi, eta = well_root(xi0)
kappa = 2 * eta / L
B = binding(V0, L)
Bw = weak_binding(V0, L)
B_second = A * (2 * (s - 2 * s**2 / 3) / L)**2
B_third = A * (2 * (s - 2 * s**2 / 3 + 4 * s**3 / 5) / L)**2
B_linear = weak_binding(2 * E1 * delta / W, L)
outside = np.cos(xi)**2 / (1 + kappa * L / 2)

# Independent grid diagonalization of the one-dimensional well
step = 0.05
z = step * np.arange(-1999, 2000)
distance = np.abs(z)
potential = np.where(distance < L / 2, -V0, 0.0)
at_edge = np.isclose(distance, L / 2)
potential[at_edge] = -V0 / 2
levels, states = eigh_tridiagonal(
    2 * A / step**2 + potential, np.full(z.size - 1, -A / step**2),
    select='i', select_range=(0, 1))
density = states[:, 0]**2
weight = np.where(distance > L / 2, 1.0, 0.0)
weight[at_edge] = 0.5
outside_grid = np.sum(weight * density)
assert abs(-levels[0] / B - 1) < 2e-3
assert levels[1] > 0 and xi0 < np.pi / 2
assert abs(outside_grid - outside) < 2e-3

# Series coefficients extracted from accurate roots at small strength
small = 1e-3
eta_small = well_root(np.sqrt(small))[1]
assert abs((eta_small - small) / small**2 + 2 / 3) < 2e-3
assert abs((eta_small - small + 2 * small**2 / 3) / small**3 - 0.8) < 5e-3

# Weak-binding formula over a range of widenings
scan = []
for d in (0.05, 0.10, 0.25, 0.50, 1.00):
    depth = well_depth(d)
    scan.append((d, binding(depth, L), weak_binding(depth, L)))
ratios = [w / b for _, b, w in scan]
assert min(ratios) > 1 and np.all(np.diff(ratios) > 0)
delta10 = brentq(lambda d: weak_binding(well_depth(d), L)
                 / binding(well_depth(d), L) - 1.1, 0.005, 0.5)


# ---- full two-dimensional problem ----
def full_binding(length, shift=0.0, modes=240):
    """Mode matching; shift = outward move of the lower x-wall."""
    wide = W + delta
    p = np.pi * np.arange(1, modes + 1) / W
    g = np.pi * np.arange(1, 4 * modes + 1) / wide
    u = (p[:, None] - g) * W / 2
    v = (p[:, None] + g) * W / 2
    overlap = np.sqrt(W / wide) * (
        np.sinc(u / np.pi) * np.cos(u - g * shift)
        - np.sinc(v / np.pi) * np.cos(v + g * shift))

    def lowest(eps):
        decay = np.sqrt(np.maximum(p**2 - eps, 0))
        q2 = g**2 - eps
        q = np.sqrt(np.abs(q2))
        slope = np.where(q2 > 0, q * np.tanh(q * length / 2),
                         -q * np.tan(q * length / 2))
        matrix = np.diag(decay) + (overlap * slope) @ overlap.T
        return np.linalg.eigvalsh(matrix)[0]

    eps = brentq(lowest, g[0]**2 * (1 + 1e-9), p[0]**2, xtol=1e-10)
    return A * (p[0]**2 - eps)


def grid_binding(cells):
    """Finite differences on the half z > 0, grid spacing delta/cells."""
    h = delta / cells
    n_narrow, n_wide = round(W / h), round((W + delta) / h)
    n_half, n_z = round(L / 2 / h), round((L / 2 + 60) / h)
    side = -np.ones(n_z - 1)
    side[0] = -np.sqrt(2)          # even symmetry about z = 0
    t_z = diags([side, 2 * np.ones(n_z), side], [-1, 0, 1])
    line = -np.ones(n_wide - 2)
    t_x = diags([line, 2 * np.ones(n_wide - 1), line], [-1, 0, 1])
    ham = (kron(t_z, identity(n_wide - 1))
           + kron(identity(n_z), t_x)).tocsr() / h**2
    i_z, i_x = np.meshgrid(np.arange(n_z), np.arange(1, n_wide),
                           indexing='ij')
    keep = np.flatnonzero(((i_x < n_narrow) | (i_z < n_half)).ravel())
    ham = ham[keep][:, keep].tocsc()
    threshold = (2 - 2 * np.cos(np.pi / n_narrow)) / h**2
    value = eigsh(ham, k=1, sigma=threshold - B / A, which='LM',
                  v0=np.ones(keep.size), return_eigenvectors=False)[0]
    return A * (threshold - value)


B_full = full_binding(L)
B_coarse_modes = full_binding(L, modes=120)
B_both = full_binding(L, shift=delta / 2)
grid_coarse, grid_fine = grid_binding(2), grid_binding(4)
power = 2**(4 / 3)                 # error law of a re-entrant right corner
B_grid = (power * grid_fine - grid_coarse) / (power - 1)
assert abs(B_coarse_modes / B_full - 1) < 0.01
assert abs(B_grid / B_full - 1) < 0.04
assert 0 < B_full < B and 0 < B_both < B

length_rows = []
for length in (5.0, 10.0, 15.0):
    b_ad, b_2d = binding(V0, length), full_binding(length)
    k_in, k_out = np.sqrt((V0 - b_2d) / A), np.sqrt(b_2d / A)
    shortening = length - 2 * np.arctan(k_out / k_in) / k_in
    length_rows.append((length, b_ad, b_2d, shortening))
kept = [row[2] / row[1] for row in length_rows]
cuts = np.array([row[3] for row in length_rows])
assert np.all(np.diff(kept) > 0) and max(kept) < 1
assert np.ptp(cuts) < 0.25 * cuts.mean()

# ---- effects neglected by the model (rough silicon-wire inputs) ----
heavy, barrier, oxide_mass, alpha = 0.9, 3000.0, 0.5, 0.5e-3
temperature, mobility, bias, channel = 300.0, 200.0, 0.05, 20.0
V_heavy = well_depth(delta, A_FREE / heavy)
B_heavy = binding(V_heavy, L)


def soft_wall_level(width, height):
    def mismatch(k):
        k_ox = np.sqrt((height - A * k**2) * oxide_mass / A_FREE)
        return (k * np.sin(k * width / 2)
                - mass / oxide_mass * k_ox * np.cos(k * width / 2))
    return A * brentq(mismatch, 1e-9, np.pi / width)**2


assert abs(soft_wall_level(W, 1e9) / E1 - 1) < 1e-3
V_soft = soft_wall_level(W, barrier) - soft_wall_level(W + delta, barrier)
B_soft = binding(V_soft, L)


def nonparabolic(energy):          # solves E(1 + alpha E) = energy
    return (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)


B_nonpar = nonparabolic(edge) - nonparabolic(edge - B)
thermal = const.k * temperature / const.e * 1e3
tau = mobility * 1e-4 * mass * const.m_e / const.e
broadening = const.hbar / tau / const.e * 1e3
field_limit = B * kappa * 0.01     # meV/nm per charge -> MV/cm
field_channel = bias / channel * 10

# ---- output ----
print(f"wire width W = {W:.2f} nm, widening = {delta:.2f} nm")
print(f"bulge length L = {L:.2f} nm, mass = {mass:.2f} m_e")
print(f"A = hbar^2/2m = {A:.3f} meV nm^2")
print(f"one-direction level, width W = {E1:.3f} meV")
print(f"one-direction level, widened = {E1 - V0:.3f} meV")
print(f"subband edge of uniform wire = {edge:.3f} meV")
print(f"well depth V0 = {V0:.4f} meV")
print(f"xi0 = {xi0:.5f}, s = xi0^2 = {s:.5f}")
print(f"xi = {xi:.5f}, eta = {eta:.5f}")
print(f"adiabatic binding B = {B:.4f} meV = {B*1e-3*const.e:.4e} J")
print(f"1D grid binding = {-levels[0]:.4f} meV")
print(f"adiabatic total energy = {edge - B:.3f} meV")
print(f"decay constant = {kappa:.5f} 1/nm, length = {1/kappa:.2f} nm")
print(f"outside probability: formula {outside:.4f}, grid {outside_grid:.4f}")
print(f"weak-binding Bw = {Bw:.4f} meV, Bw/B = {Bw/B:.4f}")
print(f"first-order ratio 1+4s/3 = {1 + 4*s/3:.4f}")
print(f"binding, eta to s^2 = {B_second:.4f} meV")
print(f"binding, eta to s^3 = {B_third:.4f} meV")
print(f"weak binding, linearized depth = {B_linear:.4f} meV")
print(f"linearized depth = {2*E1*delta/W:.4f} meV")
for d, b, w in scan:
    print(f"widening {d:.2f} nm: B {b:.4f}, Bw {w:.4f} meV, ratio {w/b:.3f}")
print(f"widening for 10 % excess of Bw = {delta10:.4f} nm")
print(f"full 2D binding, one wall moved = {B_full:.4f} meV")
print(f"same with half the modes = {B_coarse_modes:.4f} meV")
print(f"2D grids: {grid_coarse:.4f}, {grid_fine:.4f} meV")
print(f"2D grid, extrapolated = {B_grid:.4f} meV")
print(f"full 2D total energy = {edge - B_full:.3f} meV")
print(f"full 2D binding, both walls moved = {B_both:.4f} meV")
print(f"ratios: B/full {B/B_full:.4f}, Bw/full {Bw/B_full:.4f}")
for length, b_ad, b_2d, cut in length_rows:
    print(f"L {length:.0f} nm: B {b_ad:.4f}, full {b_2d:.4f} meV, "
          f"cut {cut:.3f} nm")
print(f"heavy mass {heavy:.1f} along x: depth {V_heavy:.4f} meV")
print(f"heavy mass along x: binding {B_heavy:.4f} meV")
print(f"barrier {barrier/1e3:.1f} eV, oxide mass {oxide_mass:.1f} m_e")
print(f"finite barrier: depth {V_soft:.4f}, binding {B_soft:.4f} meV")
print(f"nonparabolicity {alpha*1e3:.1f} 1/eV: binding {B_nonpar:.4f} meV")
print(f"thermal energy at {temperature:.0f} K = {thermal:.2f} meV")
print(f"B/k_B = {B*1e-3*const.e/const.k:.2f} K")
print(f"mobility {mobility:.0f} cm2/Vs: time {tau*1e15:.1f} fs")
print(f"collision broadening hbar/tau = {broadening:.1f} meV")
print(f"field dropping B over decay length = {field_limit:.5f} MV/cm")
print(f"field of {bias:.2f} V over {channel:.0f} nm = "
      f"{field_channel:.4f} MV/cm")
print("verified")
```

Running it gives:

```
wire width W = 5.00 nm, widening = 0.25 nm
bulge length L = 5.00 nm, mass = 0.20 m_e
A = hbar^2/2m = 190.499 meV nm^2
one-direction level, width W = 75.206 meV
one-direction level, widened = 68.214 meV
subband edge of uniform wire = 150.412 meV
well depth V0 = 6.9919 meV
xi0 = 0.47895, s = xi0^2 = 0.22940
xi = 0.43446, eta = 0.20160
adiabatic binding B = 1.2388 meV = 1.9847e-22 J
1D grid binding = 1.2388 meV
adiabatic total energy = 149.173 meV
decay constant = 0.08064 1/nm, length = 12.40 nm
outside probability: formula 0.6848, grid 0.6848
weak-binding Bw = 1.6039 meV, Bw/B = 1.2948
first-order ratio 1+4s/3 = 1.3059
binding, eta to s^2 = 1.1509 meV
binding, eta to s^3 = 1.2681 meV
weak binding, linearized depth = 1.8556 meV
linearized depth = 7.5206 meV
widening 0.05 nm: B 0.0677, Bw 0.0720 meV, ratio 1.064
widening 0.10 nm: B 0.2486, Bw 0.2798 meV, ratio 1.126
widening 0.25 nm: B 1.2388, Bw 1.6039 meV, ratio 1.295
widening 0.50 nm: B 3.6344, Bw 5.5893 meV, ratio 1.538
widening 1.00 nm: B 9.0153, Bw 17.3250 meV, ratio 1.922
widening for 10 % excess of Bw = 0.0789 nm
full 2D binding, one wall moved = 1.0202 meV
same with half the modes = 1.0199 meV
2D grids: 0.9929, 1.0095 meV
2D grid, extrapolated = 1.0204 meV
full 2D total energy = 149.392 meV
full 2D binding, both walls moved = 1.1232 meV
ratios: B/full 1.2143, Bw/full 1.5722
L 5 nm: B 1.2388, full 1.0202 meV, cut 0.573 nm
L 10 nm: B 3.0407, full 2.8610 meV, cut 0.573 nm
L 15 nm: B 4.2683, full 4.1553 meV, cut 0.573 nm
heavy mass 0.9 along x: depth 1.5538 meV
heavy mass along x: binding 0.0742 meV
barrier 3.0 eV, oxide mass 0.5 m_e
finite barrier: depth 4.5486, binding 0.5685 meV
nonparabolicity 0.5 1/eV: binding 1.0867 meV
thermal energy at 300 K = 25.85 meV
B/k_B = 14.38 K
mobility 200 cm2/Vs: time 22.7 fs
collision broadening hbar/tau = 28.9 meV
field dropping B over decay length = 0.00100 MV/cm
field of 0.05 V over 20 nm = 0.0250 MV/cm
verified
```
